# Elliott's Formula: Exciton Lines, Sommerfeld Enhancement and Absorption at the Gap: a program that tests the result

```python
# Elliott absorption of a three-dimensional Wannier exciton.
# Result under test, with x = (photon energy - gap)/R, lengths in a:
#   a^3 R S(x) = sum_n delta(x + 1/n^2)/(pi n^3)
#                + step(x) / (2 pi [1 - exp(-2 pi/sqrt(x))])
#   eps2 = 2 pi e^2 |p|^2 S / (eps0 m0^2 omega^2),  alpha = omega eps2/(n_b c)
# R, a: exciton Rydberg and Bohr radius; S: pair density at zero separation
# per energy; p: interband momentum matrix element; n_b: background index.
# The continuum starts at 1/(2 pi), equal to the averaged line strength.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal

pi = np.pi
GAP_VALUE = 1 / (2 * pi)


def continuum(x):
    x = max(x, 1e-300)
    return GAP_VALUE / (-np.expm1(-2 * pi / np.sqrt(x)))


def free_density(x):
    return np.sqrt(x) / (4 * pi**2)


def enhancement(x):
    eta = 1 / np.sqrt(x)
    return 2 * pi * eta / (-np.expm1(-2 * pi * eta))


def line_weight(n):
    return 1 / (pi * n**3)


def eps2_from_density(photon_joule, p_squared, density):
    """Golden-rule eps2 for one spin channel; density may be per energy."""
    omega = photon_joule / const.hbar
    return (pi * const.e**2 * p_squared * density
            / (const.epsilon_0 * const.m_e**2 * omega**2))


# --- Coherent sum over k and spin: ring model in k space and real space ---
sites = 24
position = np.arange(sites)
attraction = 1.5 / (1 + np.minimum(position, sites - position))
hop = np.roll(np.eye(sites), 1, axis=0)
h_real = 2 * np.eye(sites) - hop - hop.T - np.diag(attraction)
phi_ground = np.linalg.eigh(h_real)[1][:, 0]
wave = 2 * pi * position / sites
phase = np.exp(-1j * (wave[:, None, None] - wave[None, :, None]) * position)
h_k = np.diag(2 - 2 * np.cos(wave)) - (phase @ attraction) / sites
pair_vectors = np.linalg.eigh(np.kron(np.eye(2), h_k))[1]
k_strength = np.sum(np.abs(pair_vectors[:, :2].sum(axis=0))**2)
r_strength = 2 * sites * phi_ground[0]**2
assert abs(k_strength / r_strength - 1) < 1e-9

# --- Optical prefactor: quantum oscillator against classical oscillator ---
grid = np.linspace(-8, 8, 1601)
step = grid[1] - grid[0]
_, osc = eigh_tridiagonal(1 / step**2 + grid**2 / 2,
                          np.full(grid.size - 1, -0.5 / step**2),
                          select='i', select_range=(0, 1))
p_unit = np.sum(osc[:, 1] * np.gradient(osc[:, 0], step))
osc_energy, osc_density = 1.5 * const.e, 1e25
quantum_area = eps2_from_density(
    osc_energy, p_unit**2 * const.m_e * osc_energy, osc_density)
plasma_sq = osc_density * const.e**2 / (const.epsilon_0 * const.m_e)
damping = 0.5
classical_integral = quad(
    lambda y: damping * y**2 / ((1 - y**2)**2 + damping**2 * y**2),
    0, np.inf)[0]
classical_area = (osc_energy * plasma_sq * (const.hbar / osc_energy)**2
                  * classical_integral)
assert abs(quantum_area / classical_area - 1) < 1e-3

# --- Radial s-wave Hamiltonian in a large sphere, diagonalized ---
h, radius = 0.02, 200.0
r = h * np.arange(1, int(round(radius / h)))
levels, vectors = eigh_tridiagonal(2 / h**2 - 2 / r,
                                   np.full(r.size - 1, -1 / h**2),
                                   select='v', select_range=(-1.2, 6.0))
u = vectors / np.sqrt(h)
# short-distance series of the regular solution gives the slope at r = 0
slope = u[0] / (h - h**2 + (2 - levels) * h**3 / 6)
contact = slope**2 / (4 * pi)
for n in range(1, 6):
    assert abs(levels[n - 1] * n**2 + 1) < 2e-3
    assert abs(contact[n - 1] / line_weight(n) - 1) < 2e-3
    # the integrand is finite at r = 0: add the trapezoid end point
    inverse_square = (h * np.sum(u[:, n - 1]**2 / r**2)
                      + h * slope[n - 1]**2 / 2)
    assert abs(inverse_square * n**3 / 2 - 1) < 2e-3
    assert abs(slope[n - 1]**2 / (2 * inverse_square) - 1) < 2e-3

# --- Whole spectrum, lines and continuum, seen through a Gaussian ---
sigma = 0.15


def gauss(d):
    return np.exp(-d**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * pi))


many_n = np.arange(1, 20001, dtype=float)
spectrum_rows = []
for x0 in (-1.0, -0.2, 0.0, 0.5, 3.0):
    direct = np.sum(contact * gauss(levels - x0))
    formula = np.sum(line_weight(many_n) * gauss(-1 / many_n**2 - x0))
    upper = x0 + 9 * sigma
    if upper > 0:
        formula += quad(lambda x: continuum(x) * gauss(x - x0),
                        max(0, x0 - 9 * sigma), upper, limit=200)[0]
    assert abs(direct / formula - 1) < 3e-3
    spectrum_rows.append((x0, direct, formula))

# --- Sommerfeld factor from outward integration of the radial equation ---
sommerfeld_rows = []
for x in (0.01, 0.25, 1.0, 4.0, 10.0):
    r0, r1 = 1e-3, 300.0
    c3 = (2 - x) / 6
    start = [r0 - r0**2 + c3 * r0**3, 1 - 2 * r0 + 3 * c3 * r0**2]
    sol = solve_ivp(lambda s, y: [y[1], -(2 / s + x) * y[0]], (r0, r1),
                    start, method='DOP853', rtol=1e-9, atol=1e-11)
    u1, du1 = sol.y[:, -1]
    k, k_local = np.sqrt(x), np.sqrt(x + 2 / r1)
    # remove the slow change of amplitude caused by the Coulomb tail
    cosine_part = (du1 - u1 / (2 * r1**2 * k_local**2)) / k_local
    amplitude_sq = k_local / k * (u1**2 + cosine_part**2)
    numeric = 1 / (x * amplitude_sq)
    assert abs(numeric / enhancement(x) - 1) < 3e-4
    sommerfeld_rows.append((x, numeric, enhancement(x)))
assert abs((enhancement(1e4) - 1) / (pi / 100) - 1) < 0.02

# --- Matching at the gap: mean strength of a line over its own interval ---
mean_rows = []
for n in (1, 2, 5, 10):
    width = 1 / (n - 0.5)**2 - 1 / (n + 0.5)**2
    ratio = line_weight(n) / width / GAP_VALUE
    assert abs(ratio - (1 - 1 / (4 * n**2))**2) < 1e-12
    mean_rows.append((n, ratio))
# the same limit from numerically found levels and contact densities
numeric_mean = contact[4] / ((levels[5] - levels[3]) / 2)
assert abs(numeric_mean / continuum(1e-6) - 1) < 0.1


def broadened_parts(x0, gamma):
    """Line and continuum parts with a Lorentzian of half width gamma."""
    lines = np.sum(line_weight(many_n) * gamma / pi
                   / ((x0 + 1 / many_n**2)**2 + gamma**2))
    cont = quad(lambda t: continuum(x0 + gamma * np.tan(t)) / pi,
                np.arctan(-x0 / gamma), pi / 2, limit=300)[0]
    return lines / GAP_VALUE, cont / GAP_VALUE


gap_rows = []
for gamma in (0.2, 0.05, 0.01):
    lines, cont = broadened_parts(0.0, gamma)
    assert abs(lines + cont - 1) < gamma
    gap_rows.append((gamma, lines, cont))
assert abs(gap_rows[-1][1] - 0.5) < 0.01
assert abs(gap_rows[-1][2] - 0.5) < 0.01
x_line, x_between = -1 / 10**2, -1 / 10.5**2
wide_line = sum(broadened_parts(x_line, 0.004))
wide_between = sum(broadened_parts(x_between, 0.004))
narrow_line = sum(broadened_parts(x_line, 0.0002))
narrow_between = sum(broadened_parts(x_between, 0.0002))
assert abs(wide_line - 1) < 0.01 and abs(wide_between - 1) < 0.01
assert narrow_line > 2.5 and narrow_between < 0.5

# --- Worked example with round model parameters ---
gap_ev, mass_ratio, eps_r, n_b, kane_ev = 1.5, 0.05, 12.0, 3.5, 20.0
mu = mass_ratio * const.m_e
coulomb = const.e**2 / (4 * pi * const.epsilon_0 * eps_r)
bohr = const.hbar**2 / (mu * coulomb)
rydberg = mu * coulomb**2 / (2 * const.hbar**2)
rydberg_ev = rydberg / const.e
p_squared = const.m_e * kane_ev * const.e / 2

# free pair density in SI units against a count of k points in a box
box = 200 * bohr
m = np.arange(-50, 51)
k_sq = (2 * pi / box)**2 * (m[:, None, None]**2 + m[None, :, None]**2
                            + m[None, None, :]**2)
x_max = 1.5
counted = np.sum(const.hbar**2 * k_sq / (2 * mu) < x_max * rydberg) / box**3
predicted = quad(free_density, 0, x_max)[0] / bohr**3
assert abs(counted / predicted - 1) < 0.01


def alpha_per_cm(photon_ev, scaled_density):
    photon = photon_ev * const.e
    eps2 = 2 * eps2_from_density(photon, p_squared,
                                 scaled_density / (bohr**3 * rydberg))
    return photon / const.hbar * eps2 / (n_b * const.c) / 100


print(f"Gap = {gap_ev} eV; reduced mass = {mass_ratio} m0")
print(f"eps_r = {eps_r}; n_b = {n_b}; 2|p|^2/m0 = {kane_ev} eV")
print(f"Exciton Rydberg R = {rydberg_ev * 1e3:.3f} meV")
print(f"Exciton Bohr radius a = {bohr * 1e9:.2f} nm")
print("Lines: n, photon energy (eV), integrated alpha (eV/cm)")
for n in (1, 2, 3, 4):
    energy = gap_ev - rydberg_ev / n**2
    area = alpha_per_cm(energy, line_weight(n)) * rydberg_ev
    print(f"  {n}  {energy:.5f}  {area:.3f}")
print(f"alpha just above gap = {alpha_per_cm(gap_ev, continuum(0)):.0f} 1/cm")
print("Above gap: x, alpha (1/cm), free alpha (1/cm), enhancement")
for x in (0.1, 1.0, 4.0, 10.0):
    energy = gap_ev + x * rydberg_ev
    with_pair = alpha_per_cm(energy, continuum(x))
    without = alpha_per_cm(energy, free_density(x))
    print(f"  {x:.1f}  {with_pair:.0f}  {without:.0f}  {with_pair/without:.3f}")
print(f"Enhancement at x = 100: {enhancement(100.0):.3f}")
print("Sommerfeld test: x, integrated equation, formula")
for row in sommerfeld_rows:
    print("  %.2f  %.4f  %.4f" % row)
print("Gaussian spectrum (sigma 0.15 R): x, diagonalized, formula")
for row in spectrum_rows:
    print("  %.1f  %.5f  %.5f" % row)
print("Mean line strength / gap value: n, ratio")
for row in mean_rows:
    print("  %d  %.4f" % row)
print("Broadened at gap / gap value: half width (R), lines, continuum")
for row in gap_rows:
    print("  %.2f  %.4f  %.4f" % row)
print(f"Spacing 2/n^3 at n = 10: {2 / 10**3:.4f} R")
print("Relative absorption at n = 10 and at n = 10.5 between lines:")
print(f"  half width 0.0040 R: {wide_line:.4f}, {wide_between:.4f}")
print(f"  half width 0.0002 R: {narrow_line:.4f}, {narrow_between:.4f}")
print("OK")
```

Output:

```
Gap = 1.5 eV; reduced mass = 0.05 m0
eps_r = 12.0; n_b = 3.5; 2|p|^2/m0 = 20.0 eV
Exciton Rydberg R = 4.724 meV
Exciton Bohr radius a = 12.70 nm
Lines: n, photon energy (eV), integrated alpha (eV/cm)
  1  1.49528  130.356
  2  1.49882  16.256
  3  1.49948  4.814
  4  1.49970  2.031
alpha just above gap = 13753 1/cm
Above gap: x, alpha (1/cm), free alpha (1/cm), enhancement
  0.1  13749  692  19.869
  1.0  13736  2182  6.295
  4.0  14196  4323  3.283
  10.0  15452  6711  2.303
Enhancement at x = 100: 1.347
Sommerfeld test: x, integrated equation, formula
  0.01  62.8299  62.8319
  0.25  12.5664  12.5664
  1.00  6.2949  6.2949
  4.00  3.2835  3.2835
  10.00  2.3027  2.3027
Gaussian spectrum (sigma 0.15 R): x, diagonalized, formula
  -1.0  0.84641  0.84658
  -0.2  0.16002  0.16001
  0.0  0.16226  0.16223
  0.5  0.15922  0.15919
  3.0  0.16359  0.16350
Mean line strength / gap value: n, ratio
  1  0.5625
  2  0.8789
  5  0.9801
  10  0.9950
Broadened at gap / gap value: half width (R), lines, continuum
  0.20  0.4893  0.5053
  0.05  0.4973  0.5013
  0.01  0.4995  0.5003
Spacing 2/n^3 at n = 10: 0.0020 R
Relative absorption at n = 10 and at n = 10.5 between lines:
  half width 0.0040 R: 0.9999, 0.9999
  half width 0.0002 R: 3.2872, 0.3484
OK
```
